# How wide metal voltage probes shunt current in four-terminal measurements

A metal voltage probe lying across a two-dimensional channel draws no net current, yet it can carry most of the channel current over part of its length. Current leaves the channel near one edge of the metal, runs along the metal and returns near the other edge. For two full-width probes on a uniform channel, the ratio of the measured resistance to the true resistance between the probe centres is

\[
f=1-\frac dL\left(1-\frac{\tanh u}{u}\right),\qquad u=\frac d2\sqrt{\frac R\rho}.
\]

Here \(d\) is the probe length along the current, \(L\) the centre-to-centre spacing, \(R\) the sheet resistance and \(\rho\) the contact resistivity (resistance times area). In the monolayer example below, \(f=0.79\): the four-terminal resistance reads 21% low.

The low-resistance path is the metal. It is tempting to say that current is diverted through regions where the channel itself conducts well, but at fixed \(\rho\) such a channel is shunted least, since \(u\) grows with \(R\). Current does move into conductive parts of the channel when the sheet is uneven across its width, a separate case treated further on.

## Current under a floating probe

Let \(x\) run along the conventional current \(I\), with \(x=0\) at the probe centre, and let \(W\) be the channel width. \(V(x)\) is the electrochemical potential of the channel expressed as a voltage, so that Ohm's law covers drift and diffusion together. The metal is an equipotential at \(V_m\), the contact is linear and uniform, and the voltmeter draws no current. The sheet resistance under the metal is \(R_k\), which may differ from the bare value \(R\). In atomic units \(R=1/(n\mu)\), with \(n\) the carrier density and \(\mu\) the mobility; in practical units a factor \(e\) joins the denominator.

The current remaining in the channel is

\[
i(x)=-\frac{W}{R_k}\frac{dV}{dx}.
\]

A strip of length \(dx\) passes the current \(W\,dx\,(V-V_m)/\rho\) up into the metal, and the channel loses that amount:

\[
\frac{di}{dx}=-\frac{W}{\rho}(V-V_m).
\]

Inserting the first equation into the second and cancelling \(-W\) gives

\[
\frac{d^2V}{dx^2}=\frac{V-V_m}{\lambda^2},\qquad \lambda=\sqrt{\frac{\rho}{R_k}}.
\]

The transfer length \(\lambda\) is the distance over which current changes between channel and metal. The general solution is \(V-V_m=A\sinh(x/\lambda)+B\cosh(x/\lambda)\).

Zero net probe current requires

\[
\int_{-d/2}^{d/2}(V-V_m)\,dx=0.
\]

The metal therefore sits at the mean potential of the channel beneath it. The sinh term integrates to zero by symmetry and the cosh term does not, so \(B=0\). What remains is odd in \(x\): current enters the metal on the upstream half, where \(V>V_m\), and leaves it on the downstream half. The net current vanishes although the local current does not.

At both edges the channel carries the whole current, \(i(\pm d/2)=I\), which fixes \(A\):

\[
-\frac{W}{R_k}\frac A\lambda\cosh\frac{d}{2\lambda}=I
\quad\Rightarrow\quad
A=-\frac{IR_k\lambda}{W\cosh(d/2\lambda)}.
\]

The channel current is then

\[
i(x)=I\,\frac{\cosh(x/\lambda)}{\cosh(d/2\lambda)},
\]

and the metal carries the rest. Its share is largest at the centre, where it equals \(1-1/\cosh(d/2\lambda)\).

## The measured resistance

The potential drop along the channel from one edge of the probe to the other is

\[
V(-d/2)-V(d/2)=-2A\sinh\frac{d}{2\lambda}
=\frac{2I}{W}\sqrt{R_k\rho}\,\tanh\frac{d}{2\lambda},
\]

where \(R_k\lambda=\sqrt{R_k\rho}\) has been used. Since the solution is odd, \(V_m\) lies halfway down this drop. The voltage between two identical probes thus contains half a drop from each, plus the drop \(IR(L-d)/W\) of the bare channel between their inner edges:

\[
R_4=\frac1W\left[R(L-d)+2\sqrt{R_k\rho}\,\tanh\left(\frac d2\sqrt{\frac{R_k}{\rho}}\right)\right].
\]

For \(R_k=R\) we have \(\lambda=d/2u\), so the second term is \(2R\lambda\tanh u=Rd\,\tanh u/u\). Division by the true value \(RL/W\) gives the formula for \(f\) stated at the start of the text.

Two limits show its range. A poor contact or a short probe has \(u\ll1\), so \(\tanh u/u\to1\) and \(f\to1\). A long probe with a good contact has \(u\gg1\), so \(f\to1-d/L\): the covered length drops out of the measurement.

The sign of the error in \(R\) depends on which length is used to convert the reading. With the centre spacing, the apparent sheet resistance is \(fR\), which is too small. With the inner gap \(L-d\), it is \(fRL/(L-d)\), which is too large, because some voltage still drops under the metal.

## A monolayer example

Take a back-gated monolayer MoS₂ channel at 300 K with \(n=6\times10^{12}\) cm⁻², \(\mu=35\) cm²/Vs and \(\rho=10^{-5}\) Ω cm². The channel is 1000 nm wide, the probes are 1000 nm long and their centres are 3000 nm apart. At first let \(R_k=R\). Then

\[
R=\frac{1}{ne\mu}=29.7\ \text{kΩ per square},\qquad
\lambda=\sqrt{\frac{10^{-5}\ \text{Ω cm}^2}{29\,720\ \text{Ω}}}=183\ \text{nm}.
\]

Hence \(u=1000/(2\times183.4)=2.73\) and \(\tanh u/u=0.364\), so

\[
f=1-\tfrac13(1-0.364)=0.788.
\]

The true resistance between probe centres is 89.2 kΩ and the measured one is 70.3 kΩ. At the centre of each probe the metal carries 87% of the current. A resistor network with 10 nm cells, solved from Ohm's and Kirchhoff's laws without the differential equation, gives \(f=0.7880\) against 0.7879 from the formula.

The centre spacing yields an apparent sheet resistance of 23.4 kΩ per square, or 5.70 \(\hbar/e^2\). The inner gap yields a value 18% above the true one. The same reading can thus be wrong in either direction.

With \(\rho\) and the geometry held fixed, a channel of 2.97 kΩ per square gives \(f=0.936\), and one of 297 kΩ per square gives 0.705, close to the limit \(1-d/L=0.667\). The more resistive the channel, the more current prefers the metal.

## What happens to the mobility

If the density is known independently, the mobility follows from \(\sigma_{\rm app}/(ne)\), where \(\sigma_{\rm app}=\sigma/f\) is the apparent sheet conductivity and \(\sigma=1/R\). In the example this gives \(35/0.788=44.4\) cm²/Vs, which is 27% too high.

The field-effect mobility uses the slope of \(\sigma_{\rm app}\) against gate voltage instead. Suppose that the true mobility is constant, that the density is linear in gate voltage, and that the sheet under the metal follows the gate like the bare sheet, so that \(R_k=R\) at every gate voltage. The ratio of apparent to true mobility is then \(d\sigma_{\rm app}/d\sigma\).

Consider weak shunting first, with \(\rho\) independent of the gate. From \(\tanh u=u-u^3/3+\dots\) we get \(1-\tanh u/u\simeq u^2/3\), and \(u^2=d^2/(4\rho\sigma)\). To leading order

\[
\sigma_{\rm app}\simeq\sigma\left(1+\frac dL\frac{u^2}{3}\right)
=\sigma+\frac{d^3}{12L\rho}.
\]

The added term does not contain \(\sigma\). It shifts the transfer curve upwards and leaves its slope alone, so to this order the field-effect mobility is correct while the conductivity is not. The extrapolated threshold voltage moves instead.

For stronger shunting, and for a contact that improves with gate voltage, write \(\rho\propto\sigma^{-k}\) near the operating point. Then \(u\propto(\rho\sigma)^{-1/2}\propto\sigma^{-(1-k)/2}\), so that

\[
\sigma\frac{du}{d\sigma}=-\frac{1-k}{2}\,u.
\]

With \(g=\tanh u/u\), differentiation gives \(u\,dg/du=1/\cosh^2u-g\). Since \(f=1-(d/L)(1-g)\),

\[
\sigma\frac{df}{d\sigma}=\frac dL\,\frac{dg}{du}\,\sigma\frac{du}{d\sigma}
=(1-k)\frac{d}{2L}\left(g-\frac1{\cosh^2u}\right).
\]

The quotient rule applied to \(\sigma/f\) then yields

\[
\frac{\mu_{\rm app}}{\mu}=\frac1f-\frac{\sigma}{f^2}\frac{df}{d\sigma}
=\frac1f-\frac{(1-k)d}{2Lf^2}\left(g-\frac1{\cosh^2u}\right).
\]

In the example \(1/\cosh u=1-0.870=0.130\), so the bracket is \(0.364-0.017=0.347\). For a gate-independent contact, \(k=0\), the ratio is \(1.269-0.347/(6\times0.621)=1.176\), or 41.2 cm²/Vs. For \(k=1\) the transfer length does not change with the gate, \(f\) is constant, and the result is again 44.4 cm²/Vs. For \(k=2\) it is 47.7 cm²/Vs: the contact improves so fast that \(u\) grows with gate voltage, and the increasing shunt adds to the slope.

All of this rests on \(R_k\) following the gate, and a metal can screen or pin the sheet beneath it. In the extreme case where \(R_k\) and \(\rho\) do not change with the gate, \(WR_4=(L-d)/\sigma+c\) with \(c\) constant. Then \(\sigma_{\rm app}=L\sigma/(L-d+c\sigma)\) and \(f=(L-d+c\sigma)/L\), so \(\mu_{\rm app}/\mu=(1-d/L)/f^2\). The example gives \(0.667/0.621=1.07\), or 37.6 cm²/Vs. For \(f\to1\) the ratio is \(1-d/L=0.67\), so the field-effect mobility is then too low even without shunting.

## When the metal changes the channel beneath it

Metal can dope or deplete the sheet it touches, so \(R_k\) need not equal \(R\). With \(\rho\) held fixed, \(R_k=R/3\) gives \(f=0.73\) and \(R_k=3R\) gives \(f=0.88\).

The first case has the lower reading although the metal carries less current, 60% at the probe centre instead of 87%. Two effects are at work. Without any shunt, the covered length would still contribute \(R_kd\) instead of \(Rd\), giving

\[
f=1-\frac dL\left(1-\frac{R_k}{R}\right)=1-\tfrac13\times\tfrac23=0.78.
\]

Shunting lowers this further to 0.73. Here the channel does contain a low-resistance region, one made by the probe.

For \(R_k>R\) the reading can even be too high. The expression for \(R_4\) exceeds \(RL/W\) when

\[
2\sqrt{R_k\rho}\,\tanh\left(\frac d2\sqrt{\frac{R_k}{\rho}}\right)>Rd,
\]

which can happen in two ways. With a very poor contact the left side tends to \(R_kd\), so any depletion makes the reading high. With a long probe it tends to \(2\sqrt{R_k\rho}\), and the condition becomes \(R_k/R>Rd^2/(4\rho)=u^2\), which is 7.4 in the example. For \(R_k=10R\) and the same \(\rho\) the formula gives \(f=1.05\), although the metal carries more than 99.9% of the current at the probe centre. The excess is the drop where the current enters and leaves the metal. A low reading is therefore assured for \(R_k\le R\), but not for every contact.

## Probes that cover part of the width

A probe reaching in from one side leaves a free path beside it, and the problem becomes two-dimensional. The direction of the error still follows from a general argument if the sheet is uniform, the probe is mirror-symmetric about its centre line, and it lies far from the other contacts compared with \(W\).

Adding a conductor to a resistive network cannot raise its two-terminal resistance. The probe therefore reduces the total drop along the channel by some amount \(\delta\ge0\). Reflection about the centre line, combined with reversal of the current, maps the problem onto itself, so the floating metal sits midway in the drop. Half of \(\delta\) is lost on each side. A pair of probes loses \(\delta/2\) from each, and the reading is low by \(\delta\).

The size was computed on a two-dimensional network with the example's parameters and \(R_k=R\). Covering half the width gives \(f=0.85\), and covering a quarter gives 0.91. A quarter of the coverage thus keeps \(0.094/0.212=44\%\) of the full-width error.

## An uneven channel

A full-width probe also connects parts of the channel that lie side by side. Its effect is clearest in a sheet with a lengthwise tear, which separates two lanes of width \(W/2\). Let lane A have sheet resistance \(R\) between the probe centres and \(4R\) outside them, and let lane B have the reverse. The source and drain join both lanes 2000 nm beyond the probe centres; the other parameters are unchanged.

If the probes do not shunt, each lane keeps its current from source to drain. In units of \(R\) times micrometres, lane A has \(4\times4+3=19\) and lane B has \(4+4\times3=16\). Lane A then carries \(16/35=46\%\) of the current, although it is the better conductor between the probes.

With the real contacts, current can change lanes through the metal. Between the probes each lane now behaves as its bare length of 2000 nm plus a contact term at each end. For a probe several transfer lengths long this term is \(\sqrt{R\rho}=R\lambda\) in lane A and \(\sqrt{4R\rho}=2R\lambda\) in lane B. In units of \(R\) times nanometres the two lanes have

\[
2000+2(183)\simeq2367,\qquad 4(2000)+4(183)\simeq8734.
\]

Lane A should carry \(8734/(8734+2367)=0.787\) of the current, and the network gives 0.787. This is the sense in which wide probes send current through low-resistance regions of the channel: they let it choose a new lane at each probe.

The reading falls from 2.61 to 1.24 in units of \(RL/W\), so the probes remove more than half of it. An untorn sheet with the same pattern reads 1.24 as well with real probes. In this example the metal hides the tear from the measurement.

The untorn sheet also shows the limit of the lane-changing argument. Without shunting, 79.6% of the current already flows in the conductive lane midway between the probes, and with real probes the share is 79.8%. The sheet lets the current cross over by itself. The reading still falls, from about 1.7 to 1.24, because the metal bypasses the covered length and eases the crossing there; the calculation does not separate these two parts. No general sign is claimed for a four-terminal reading on an arbitrary uneven sheet.

## How the example compares with real devices

The density, mobility and contact resistivity are rough values for a back-gated monolayer MoS₂ transistor at room temperature. They imply a width-normalised contact resistance \(\sqrt{R\rho}\) of about 5 kΩ µm. Better contacts have a smaller \(\rho\) and move \(f\) towards \(1-d/L\). Since \(u\) depends on \(R/\rho\), a tenfold smaller \(\rho\) gives \(f=0.705\) and a tenfold larger one 0.936, so the example's \(f\) is no better known than its \(\rho\). For a given \(\rho\), the assumption most open to doubt is \(R_k=R\): a factor of three either way moves \(f\) between 0.73 and 0.88, a larger change than any other omitted effect estimated here.

At a current of 0.1 µA the largest voltage across the contact is 0.54 mV, well below \(k_BT/e=25.9\) mV, which supports a linear contact. A larger current or a strongly rectifying contact would need a nonlinear model. A 50 nm gold film has about \(2\times10^{-5}\) of the channel's sheet resistance, so the metal is very nearly an equipotential. The mean free path estimated from the mobility is about 1 nm, far below \(\lambda\), so transport under the probe is treated as diffusive. This path is shorter than the thermal wavelength of the carriers, about 6 nm, so it is only a rough scale; the model itself needs only a local sheet resistance and a local contact resistivity.

With a 90 nm SiO₂ gate oxide the overdrive is 25 V and the oxide field 2.8 MV/cm, below a rough breakdown field of 10 MV/cm. The probe reading of 7 mV changes the density along the channel by about \(3\times10^{-4}\) of its value. If the mobility falls as \(T^{-1.5}\) and \(\rho\) stays fixed, heating the device to 350 K lowers \(f\) to 0.775.

## What to do about it

**Shorten the probes along the current.** In the weak-shunt regime the relative error is \(\varepsilon\simeq d^3/(12L\lambda^2)\), so

\[
d\simeq(12\,\varepsilon L\lambda^2)^{1/3}.
\]

For a 1% error in the example this gives 230 nm; the full formula allows 242 nm. The rule holds for full-width probes with \(R_k=R\), and \(\lambda\) must be taken at the most resistive gate voltage of interest if \(\rho\) is fixed.

**Move the metal out of the current path.** Side arms etched from the channel material can carry the potential to metal placed outside the main channel. The metal then has no appreciable potential drop beneath it to shunt, provided that the arms are long enough to keep the channel current away from it. They should also be narrow, because some current spreads into the mouth of each arm and lowers the reading slightly.

**Use two spacings with nothing between the probes.** For identical probes the formula for \(R_4\) has the form

\[
R_4=\frac{RL}{W}-C,
\]

where \(C\) depends on \(W\), \(d\), \(R\), \(R_k\) and \(\rho\), but not on \(L\). The difference between two readings at the same gate voltage therefore gives

\[
R=W\,\frac{R_4(L_2)-R_4(L_1)}{L_2-L_1},
\]

free of the probe error in this model. The channel must be uniform and the probes alike. In the example \(C=89.2-70.3=18.9\) kΩ, equivalent to a missing channel length of 636 nm.

This remedy fails on a ladder of equally spaced probes if the longer spacings span unused ones. Let the pitch be \(p\) and the chosen pair be \(N\) pitches apart. Each of the \(N-1\) probes in between removes a full \(C\), and each end probe removes \(C/2\), so

\[
R_4=\frac{RNp}{W}-(N-1)C-2\,\frac C2=N\left(\frac{Rp}{W}-C\right).
\]

The readings lie on a straight line through the origin, as they would for ideal probes, but the slope is wrong. Linearity and a zero intercept are therefore no evidence that the probes are harmless. A layout with unequal gaps, measured between neighbouring probes, avoids the problem.

The main computed values are listed in the numerical output below.

## Values computed for the example and the checks

```
density 6.00e+12 cm^-2, mobility 35.0 cm2/Vs
contact resistivity 1.0e-05 ohm cm2
L 3000 nm, d 1000 nm, W 1000 nm
current 0.10 uA, temperature 300 K
true sheet resistance R 29.72 kohm per square
transfer length 183.4 nm = 1834 angstrom
u = d/(2 transfer length) 2.726
tanh(u)/u 0.3637
current share in metal at probe centre 0.8696
f, formula 0.7879; network 0.7880
true R L/W 89.16 kohm; measured R4 70.25 kohm
apparent R, centre spacing 23.42 kohm per square
same in atomic units 5.700 hbar/e^2
apparent R / R, inner gap L-d 1.1819
mobility from sigma_app/(n e) 44.42 cm2/Vs
field-effect mobility, k=0: 41.16 cm2/Vs
field-effect mobility, k=1: 44.42 cm2/Vs
field-effect mobility, k=2: 47.68 cm2/Vs
probe length for 1% error: exact 242 nm, weak law 230 nm
f for channel 2.97 kohm per square: 0.9363
f for channel 29.72 kohm per square: 0.7879
f for channel 297.21 kohm per square: 0.7053
Rk/R 0.333: f 0.7315, metal share 0.6026
Rk/R 3.000: f 0.8784, metal share 0.9822
probe covers 1.00 of width: f 0.7882
probe covers 0.50 of width: f 0.8541
probe covers 0.25 of width: f 0.9064
uneven sheet: lane contrast 4
share of current in low-resistance lane, midway:
  torn: no shunt 0.4572, real probes 0.7867
  torn: ideal contacts 0.8000
  untorn: no shunt 0.7962, real probes 0.7978
R4 in units of R L/W (R of the low-resistance parts):
  torn: no shunt 2.6071, real probes 1.2419
  untorn: no shunt 1.7460, real probes 1.2362
Sizes of neglected effects (rough material values):
metal / channel sheet resistance 1.6e-05
largest contact voltage 0.541 mV, kT/e 25.85 mV
probe reading 7.03 mV, gate overdrive 25.1 V
reading / overdrive 2.8e-04
oxide field 2.78 MV/cm
log10 of oxide tunnelling factor -39.5
degeneracy: n/(D kT) 0.556
oxide / quantum capacitance 1.3e-03
mean free path 1.34 nm
self-heating through oxide 1.9e-05 K
f at 350 K, mobility as T^-1.5: 0.7751
```
